# The (200) Fourier component in diamond and zincblende crystals: test program

```python
"""
Result under test: for an fcc lattice with atom A at 0 and atom B at
a(1/4,1/4,1/4), the conventional-cell structure factor is
S(hkl) = F_fcc(hkl) * [f_A + f_B*(-i)^(h+k+l)], hence S(200)=4(f_A-f_B).
It vanishes for diamond and generally survives for zincblende.
a: cube edge; hkl: integer wavevector in units 2*pi/a; f_A,f_B: form factors.
VS, VA: sum and difference of the two atomic potential transforms divided
by the primitive-cell volume. Fourier phases are exp(-i G.r).
The band model is a local pseudopotential; its round parameters are only
roughly typical of GaAs. Energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants as const

# ---------- Real-space densities and their numerical Fourier transforms ----------
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
GRID = 24


def periodic_line(center, width, power):
    x = np.arange(GRID) / GRID
    d = x[:, None] - center - np.arange(-3, 4)[None, :]
    return np.sum(d**power * np.exp(-d**2 / (2 * width**2)), axis=1)


def atom_density(center, electrons, width, octupole=0.0):
    norm = electrons / ((2 * np.pi)**1.5 * width**3)
    even = [periodic_line(c, width, 0) for c in center]
    odd = [periodic_line(c, width, 1) for c in center]
    return norm * (np.einsum('i,j,k->ijk', *even)
                   + octupole / width**3 * np.einsum('i,j,k->ijk', *odd))


def crystal_transform(atom_a, atom_b, octupole=0.0, shift=(0, 0, 0)):
    rho = np.zeros((GRID, GRID, GRID))
    for site in FCC:
        rho += atom_density(site, *atom_a, octupole)
        rho += atom_density(site + 0.25 + np.array(shift), *atom_b, -octupole)
    return np.fft.fftn(rho) / GRID**3


def form_factor(atom, hkl):
    electrons, width = atom
    return electrons * np.exp(-(2 * np.pi * width)**2 * np.dot(hkl, hkl) / 2)


def structure_formula(atom_a, atom_b, hkl):
    h, k, l = hkl
    fcc = 1 + (-1.0)**(h + k) + (-1.0)**(k + l) + (-1.0)**(h + l)
    phase = (1, -1j, -1, 1j)[(h + k + l) % 4]
    return fcc * (form_factor(atom_a, hkl) + form_factor(atom_b, hkl) * phase)


atom_a, atom_b = (3.0, 0.12), (5.0, 0.10)
zinc_ft = crystal_transform(atom_a, atom_b)
diamond_ft = crystal_transform(atom_b, atom_b)
for hkl in itertools.product(range(-4, 5), repeat=3):
    assert abs(zinc_ft[hkl] - structure_formula(atom_a, atom_b, hkl)) < 1e-9
    assert abs(diamond_ft[hkl] - structure_formula(atom_b, atom_b, hkl)) < 1e-9
assert abs(diamond_ft[2, 0, 0]) < 1e-10
assert abs(zinc_ft[2, 0, 0]) > 1.0

# Tetrahedral bonding distortion: opposite octupoles on the two sites.
octupole = 0.2
bonded_ft = crystal_transform(atom_b, atom_b, octupole=octupole)
assert abs(bonded_ft[2, 0, 0]) < 1e-10
assert abs(diamond_ft[2, 2, 2]) < 1e-10 and abs(bonded_ft[2, 2, 2]) > 0.1

# A relative displacement of identical atoms breaks the cancellation.
shift = 0.01
shifted_ft = crystal_transform(atom_b, atom_b, shift=(0, 0, shift))
shift_ratio = abs(shifted_ft[0, 0, 2]) / (8 * form_factor(atom_b, (0, 0, 2)))
assert abs(shift_ratio - np.sin(2 * np.pi * shift)) < 1e-9

# ---------- Plane-wave pseudopotential model ----------
a_nm = 0.56
q = 2 * np.pi / (a_nm * 1e-9)
kinetic_unit = const.hbar**2 * q**2 / (2 * const.m_e * const.e)
VS = {3: -3.1, 8: 0.1, 11: 0.8}
VS[4] = VS[3] + (VS[8] - VS[3]) * (4 - 3) / (8 - 3)
VA = {3: 1.0, 4: 0.7, 8: 0.0, 11: 0.1}
SHELLS = (3, 4, 8, 11)
CUTOFF = 21.5
ALL_G = np.array([g for g in itertools.product(range(-7, 8), repeat=3)
                  if g[0] % 2 == g[1] % 2 == g[2] % 2])


def site_potentials(active=SHELLS, scale=1.0):
    return {s: (scale * (VS[s] + (VA[s] if s in active else 0)) / 2,
                scale * (VS[s] - (VA[s] if s in active else 0)) / 2)
            for s in SHELLS}


def hamiltonian(k, sites, cutoff=CUTOFF):
    waves = ALL_G + np.array(k)
    keep = np.sum(waves**2, axis=1) < cutoff
    waves, g = waves[keep], ALL_G[keep]
    diff = g[:, None, :] - g[None, :, :]
    norm2 = np.sum(diff**2, axis=2)
    phase = np.exp(-0.5j * np.pi * np.sum(diff, axis=2))
    matrix = np.diag(kinetic_unit * np.sum(waves**2, axis=1)).astype(complex)
    for shell, (va, vb) in sites.items():
        matrix += (norm2 == shell) * (va + vb * phase)
    return matrix, waves, diff, phase


def levels(k, sites, cutoff=CUTOFF):
    return np.linalg.eigvalsh(hamiltonian(k, sites, cutoff)[0])


GAMMA, X = (0, 0, 0), (1, 0, 0)
zinc, diamond = site_potentials(), site_potentials(active=())
zinc_x, diamond_x = levels(X, zinc), levels(X, diamond)
zinc_gamma = levels(GAMMA, zinc)


def pair_splits(energies):
    return energies[1] - energies[0], energies[5] - energies[4]


assert np.max(np.abs(diamond_x[1:8:2] - diamond_x[0:8:2])) < 1e-8
full_split = pair_splits(zinc_x)
only_200 = pair_splits(levels(X, site_potentials(active=(4,))))
without_200 = pair_splits(levels(X, site_potentials(active=(3, 11))))
assert full_split[0] > 0.1 and full_split[1] > 0.01 and only_200[0] > 0.1

# Weak potential: direct coupling of the two lowest waves sets the splitting.
weak = 1e-4
weak_levels = levels(X, site_potentials(scale=weak))
weak_ratio = (weak_levels[1] - weak_levels[0]) / weak
assert abs(weak_ratio / (2 * abs(VA[4])) - 1) < 5e-3

# Slope of the lower conduction band on approaching X from Gamma.
dk = 1e-3


def velocity_at_x(sites):
    slope = (levels(X, sites)[4] - levels((1 - dk, 0, 0), sites)[4]) / dk
    return 100 * slope * const.e / (const.hbar * q)


def upper_velocity_at_x(sites):
    slope = (levels(X, sites)[5] - levels((1 - dk, 0, 0), sites)[5]) / dk
    return 100 * slope * const.e / (const.hbar * q)


v_diamond, v_zinc = velocity_at_x(diamond), velocity_at_x(zinc)
v_diamond_upper = upper_velocity_at_x(diamond)
assert abs(v_diamond) > 1e6
assert abs(v_diamond + v_diamond_upper) < 0.05 * abs(v_diamond)
assert abs(v_zinc) < 0.05 * abs(v_diamond)

# Valence density averaged over a symmetry-complete star of wavevectors.
star = sorted({tuple(s * c for s, c in zip(signs, p))
               for p in itertools.permutations((0.62, 0.30, 0.0))
               for signs in itertools.product((-1, 1), repeat=3)})
assert len(star) == 24


def density_components(sites):
    result = np.zeros(2, complex)
    for k in star:
        matrix, _, diff, _ = hamiltonian(k, sites)
        vectors = np.linalg.eigh(matrix)[1][:, :4]
        projector = vectors @ vectors.conj().T
        for i, target in enumerate(((2, 0, 0), (2, 2, 2))):
            result[i] += 2 * np.sum(projector[np.all(diff == target, axis=2)])
    return np.abs(result) / len(star)


rho_diamond, rho_zinc = density_components(diamond), density_components(zinc)
assert rho_diamond[0] < 1e-9 and rho_diamond[1] > 0.01
assert rho_zinc[0] > 0.01

# ---------- Sizes of neglected effects ----------
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_levels(k, strength):
    matrix, waves, _, phase = hamiltonian(k, zinc)
    cross = np.cross(waves[:, None, :], waves[None, :, :])
    total = np.kron(np.eye(2), matrix)
    for i in range(3):
        total += np.kron(PAULI[i], -1j * strength * cross[:, :, i] * (1 + phase) / 2)
    return np.linalg.eigvalsh(total)


so_target, so_strength = 0.3, 1e-3
for _ in range(6):
    trial = spin_levels(GAMMA, so_strength)
    so_strength *= so_target / (trial[7] - trial[2])
so_gamma, so_x = spin_levels(GAMMA, so_strength), spin_levels(X, so_strength)
so_gamma_split = so_gamma[7] - so_gamma[2]
assert abs(so_gamma_split - so_target) < 1e-3
assert so_gamma[7] - so_gamma[4] < 1e-7
so_change = (so_x[2] - so_x[0] - full_split[0], so_x[10] - so_x[8] - full_split[1])

# Rough room-temperature rms displacements per axis, in nm.
u_a, u_b = 0.0090, 0.0085
q_nm = q * 1e-9
warm = {s: (va * np.exp(-s * (q_nm * u_a)**2 / 2),
            vb * np.exp(-s * (q_nm * u_b)**2 / 2))
        for s, (va, vb) in zinc.items()}
warm_v200 = warm[4][0] - warm[4][1]
warm_split = pair_splits(levels(X, warm))
large_split = pair_splits(levels(X, zinc, cutoff=30.5))

# ---------- Report ----------
print("GAUSSIAN ATOMS")
print(f"Atom A: electrons {atom_a[0]:.0f}, width/a {atom_a[1]:.2f}")
print(f"Atom B: electrons {atom_b[0]:.0f}, width/a {atom_b[1]:.2f}")
print(f"f_A(200), f_B(200): {form_factor(atom_a, (2,0,0)):.4f}, "
      f"{form_factor(atom_b, (2,0,0)):.4f} electrons")
for hkl in ((1, 1, 1), (2, 0, 0), (2, 2, 0), (2, 2, 2), (4, 0, 0)):
    print(f"|S{hkl}| zincblende, diamond B-B: {abs(zinc_ft[hkl]):.4f}, "
          f"{abs(diamond_ft[hkl]):.4f} electrons")
print(f"Octupole coefficient: {octupole:.2f} (dimensionless)")
print(f"Bonded diamond |S(200)|, |S(222)|: {abs(bonded_ft[2,0,0]):.4f}, "
      f"{abs(bonded_ft[2,2,2]):.4f} electrons")
print(f"Relative displacement along z: {shift:.3f} a")
print(f"Displaced diamond |S(002)|/(8f): {shift_ratio:.5f}")
print("PSEUDOPOTENTIAL MODEL")
print(f"Cube edge: {a_nm:.3f} nm; kinetic unit: {kinetic_unit:.4f} eV")
for shell in SHELLS:
    print(f"Shell {shell}: VS {VS[shell]:.3f} eV, VA {VA[shell]:.3f} eV")
print(f"|V_200| zincblende, diamond: {abs(zinc[4][0]-zinc[4][1]):.3f}, "
      f"{abs(diamond[4][0]-diamond[4][1]):.3f} eV")
print(f"Weak-potential X splitting / scale: {weak_ratio:.4f} eV")
print(f"Zincblende direct gap at Gamma: {zinc_gamma[4]-zinc_gamma[3]:.3f} eV")
print("X splittings below: lowest valence pair, lowest conduction pair")
print(f"Diamond: {abs(diamond_x[1]-diamond_x[0]):.4f}, "
      f"{abs(diamond_x[5]-diamond_x[4]):.4f} eV")
print(f"All VA terms: {full_split[0]:.4f}, {full_split[1]:.4f} eV")
print(f"Only VA(4): {only_200[0]:.4f}, {only_200[1]:.4f} eV")
print(f"Only VA(3), VA(11): {without_200[0]:.4f}, {without_200[1]:.4f} eV")
print(f"Diamond lower, upper conduction velocity at X: {v_diamond:.3e}, "
      f"{v_diamond_upper:.3e} cm/s")
print(f"Zincblende lower velocity, finite difference: {v_zinc:.3e} cm/s")
print(f"Finite-difference step: {dk:.4f} (2 pi/a)")
print(f"Diamond valence density |200|, |222|: {rho_diamond[0]:.4f}, "
      f"{rho_diamond[1]:.4f} electrons/primitive cell")
print(f"Zincblende valence density |200|, |222|: {rho_zinc[0]:.4f}, "
      f"{rho_zinc[1]:.4f} electrons/primitive cell")
print("NEGLECTED EFFECTS")
print(f"Rough spin-orbit splitting set at Gamma: {so_gamma_split:.3f} eV")
print(f"Spin-orbit change of X splittings: {so_change[0]:.4f}, {so_change[1]:.4f} eV")
print(f"Rough 300 K rms displacements A, B: {u_a:.4f}, {u_b:.4f} nm")
print(f"Thermally averaged |V_200|: {abs(warm_v200):.4f} eV")
print(f"Change of X splittings from thermal averaging of the potential alone: {warm_split[0]-full_split[0]:.4f}, "
      f"{warm_split[1]-full_split[1]:.4f} eV")
print(f"Larger-basis change of X splittings: {large_split[0]-full_split[0]:.4f}, "
      f"{large_split[1]-full_split[1]:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
GAUSSIAN ATOMS
Atom A: electrons 3, width/a 0.12
Atom B: electrons 5, width/a 0.10
f_A(200), f_B(200): 0.9624, 2.2702 electrons
|S(1, 1, 1)| zincblende, diamond B-B: 12.1877, 15.6447 electrons
|S(2, 0, 0)| zincblende, diamond B-B: 5.2314, 0.0000 electrons
|S(2, 2, 0)| zincblende, diamond B-B: 5.3579, 8.2461 electrons
|S(2, 2, 2)| zincblende, diamond B-B: 1.4759, 0.0000 electrons
|S(4, 0, 0)| zincblende, diamond B-B: 0.9771, 1.7000 electrons
Octupole coefficient: 0.20 (dimensionless)
Bonded diamond |S(200)|, |S(222)|: 0.0000, 1.4859 electrons
Relative displacement along z: 0.010 a
Displaced diamond |S(002)|/(8f): 0.06279
PSEUDOPOTENTIAL MODEL
Cube edge: 0.560 nm; kinetic unit: 4.7963 eV
Shell 3: VS -3.100 eV, VA 1.000 eV
Shell 4: VS -2.460 eV, VA 0.700 eV
Shell 8: VS 0.100 eV, VA 0.000 eV
Shell 11: VS 0.800 eV, VA 0.100 eV
|V_200| zincblende, diamond: 0.700, 0.000 eV
Weak-potential X splitting / scale: 1.4005 eV
Zincblende direct gap at Gamma: 1.306 eV
X splittings below: lowest valence pair, lowest conduction pair
Diamond: 0.0000, 0.0000 eV
All VA terms: 4.2189, 0.2407 eV
Only VA(4): 1.9334, 1.5600 eV
Only VA(3), VA(11): 2.3326, 1.3356 eV
Diamond lower, upper conduction velocity at X: 2.587e+07, -2.603e+07 cm/s
Zincblende lower velocity, finite difference: 4.316e+04 cm/s
Finite-difference step: 0.0010 (2 pi/a)
Diamond valence density |200|, |222|: 0.0000, 0.4688 electrons/primitive cell
Zincblende valence density |200|, |222|: 0.8073, 0.4483 electrons/primitive cell
NEGLECTED EFFECTS
Rough spin-orbit splitting set at Gamma: 0.300 eV
Spin-orbit change of X splittings: -0.0025, -0.0001 eV
Rough 300 K rms displacements A, B: 0.0090, 0.0085 nm
Thermally averaged |V_200|: 0.6893 eV
Change of X splittings from thermal averaging of the potential alone: -0.0347, 0.0034 eV
Larger-basis change of X splittings: 0.0008, 0.0002 eV
ALL CHECKS PASSED
```
